# Optical frequency jump of a SiC divacancy from one charge: verification in Python

```python
"""
Result under test: the optical line of a SiC divacancy jumps by
    |jump| = k * e * |cos(theta)| / (4 pi eps0 eps r^2)
when one elementary charge e appears at distance r.
k     : linear Stark coefficient per macroscopic field in the crystal, for the
        field component along the defect axis; only this component is counted
theta : angle between defect axis and direction to the charge
eps   : static relative permittivity; for a charge on the c axis of a
        uniaxial crystal it is the component perpendicular to c
Internal quantities are mostly in SI units; the energies in the well test and
the line shift per unit strain are in eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson
from scipy.optimize import brentq

e, h, hbar = const.e, const.h, const.hbar
eps0, m_e, pi = const.epsilon_0, const.m_e, np.pi
nm, MHz, MV_per_m = 1e-9, 1e6, 1e6

# Inputs: k and r are given; material values are rough typical values
k = 1e9 / MV_per_m
r = 100 * nm
eps_perp, eps_par = 9.7, 10.0
lifetime = 15e-9


def potential(x, y, z, ep, ea):
    """Potential of charge e at the origin of a uniaxial crystal."""
    root = np.sqrt(ep * ea * (x**2 + y**2) + ep**2 * z**2)
    return e / (4 * pi * eps0 * root)


def numerical_field(x, y, z, ep, ea, step):
    """Minus the gradient of the potential by central differences."""
    fx = potential(x - step, y, z, ep, ea) - potential(x + step, y, z, ep, ea)
    fy = potential(x, y - step, z, ep, ea) - potential(x, y + step, z, ep, ea)
    fz = potential(x, y, z - step, ep, ea) - potential(x, y, z + step, ep, ea)
    return fx / (2 * step), fy / (2 * step), fz / (2 * step)


def enclosed_charge(centre, radius, ep, ea):
    """Flux of D through a sphere, in units of e."""
    u, w = np.polynomial.legendre.leggauss(80)
    phi = np.arange(160) * 2 * pi / 160
    U, P = np.meshgrid(u, phi, indexing="ij")
    S = np.sqrt(1 - U**2)
    nx, ny, nz = S * np.cos(P), S * np.sin(P), U
    x, y, z = (c + radius * n for c, n in zip(centre, (nx, ny, nz)))
    fx, fy, fz = numerical_field(x, y, z, ep, ea, 1e-4 * radius)
    d_normal = eps0 * (ep * (fx * nx + fy * ny) + ea * fz * nz)
    return np.sum(w[:, None] * d_normal) * radius**2 * 2 * pi / 160 / e


# Gauss's law, at strong anisotropy and at the example's values
for ep, ea in ((4.0, 9.0), (eps_perp, eps_par)):
    inside = enclosed_charge((0.3 * r, 0.1 * r, 0.2 * r), r, ep, ea)
    outside = enclosed_charge((1.5 * r, 0.4 * r, 1.2 * r), r, ep, ea)
    assert abs(inside - 1) < 1e-5
    assert abs(outside) < 1e-5


def axial_field(distance):
    return e / (4 * pi * eps0 * eps_perp * distance**2)


field = axial_field(r)
field_check = numerical_field(0.0, 0.0, r, eps_perp, eps_par, 1e-4 * r)[2]
assert abs(field_check / field - 1) < 1e-6
jump = k * field
dipole = h * k
debye = 1e-21 / const.c

# Electron in a tilted 1 nm well, with the full potential of charge +e at r.
# Diagonalized line shift against dipole difference times field.
width, n_basis = 1 * nm, 40
u, w = np.polynomial.legendre.leggauss(200)
z, wz = u * width / 2, w * width / 2
n = np.arange(1, n_basis + 1)
basis = np.sqrt(2 / width) * np.sin(np.outer(n, pi * (z / width + 0.5)))


def matrix(function_values):
    return (basis * (wz * function_values)) @ basis.T


kinetic = np.diag((hbar * pi * n / width)**2 / (2 * m_e)) / e   # in eV
h_start = kinetic + matrix(z / nm)                  # tilt of 1 eV per nm
charge_potential = e / (4 * pi * eps0 * eps_perp) * (1 / (r - z) - 1 / r)
h_end = h_start - matrix(charge_potential)          # electron energy in eV
levels_start, states = np.linalg.eigh(h_start)
levels_end = np.linalg.eigvalsh(h_end)
shift_full = (levels_end[1] - levels_end[0]) - (levels_start[1] - levels_start[0])


def change_of_mean(values):
    op = matrix(values)
    return states[:, 1] @ op @ states[:, 1] - states[:, 0] @ op @ states[:, 0]


shift_dipole = -field * change_of_mean(z)
shift_gradient = -field * change_of_mean(z**2) / r
error_dipole = abs(shift_dipole / shift_full - 1)
error_both = abs((shift_dipole + shift_gradient) / shift_full - 1)
assert error_dipole < 0.02        # neglected field variation is of order size/r
assert error_both < 3e-4          # leaves second-order and higher multipoles
assert error_both < 0.2 * error_dipole

# Average over directions of the charge, from explicit Coulomb vectors
# Axial response only, with eps_perp used in every direction
count = 20000
i = np.arange(count) + 0.5
cosine = 1 - 2 * i / count
azimuth = pi * (1 + 5**0.5) * i
sine = np.sqrt(1 - cosine**2)
places = r * np.array([sine * np.cos(azimuth), sine * np.sin(azimuth), cosine])
vectors = -e * places / (4 * pi * eps0 * eps_perp
                         * np.linalg.norm(places, axis=0)**3)
jumps = k * vectors[2]
mean_jump, rms_jump = jump / 2, jump / np.sqrt(3)
assert abs(np.mean(jumps)) < 1e-6 * jump
assert abs(np.mean(abs(jumps)) / mean_jump - 1) < 1e-4
assert abs(np.sqrt(np.mean(jumps**2)) / rms_jump - 1) < 1e-4

# Lifetime-limited full width: half maximum of the Fourier power spectrum
linewidth = 1 / (2 * pi * lifetime)
t = np.linspace(0, 60 * lifetime, 60001)


def power(frequency):
    wave = np.exp(-t / (2 * lifetime) + 2j * pi * frequency * t)
    return abs(simpson(wave, x=t))**2


assert abs(power(linewidth / 2) / power(0.0) - 0.5) < 1e-5
reach = np.sqrt(k * e / (4 * pi * eps0 * eps_perp * linewidth))
reach_root = brentq(lambda s: k * numerical_field(
    0.0, 0.0, s, eps_perp, eps_par, 1e-4 * s)[2] - linewidth, 10 * nm, 1000 * nm)
assert abs(reach_root / reach - 1) < 1e-5

# Sideways charge: two orbital branches split by strain, field orthogonal to it
# Transverse coefficient assumed equal to k. Spin-orbit and spin-spin coupling
# are left out: a model for m_s = 0, while m_s = +1 and -1 shift less
splitting = 5e9
field_side = e / (4 * pi * eps0 * np.sqrt(eps_perp * eps_par) * r**2)
side_check = numerical_field(r, 0.0, 0.0, eps_perp, eps_par, 1e-4 * r)[0]
assert abs(side_check / field_side - 1) < 1e-6
coupling = k * field_side
branch_shift = coupling**2 / splitting
branches = np.linalg.eigvalsh([[splitting / 2, coupling],
                               [coupling, -splitting / 2]])
assert abs((branches[1] - splitting / 2) / branch_shift - 1) < 1e-3

# Image charge at a crystal-vacuum surface, amplitudes from boundary conditions
image = (eps_perp - 1) / (eps_perp + 1)
rho, step = np.linspace(0, 3, 7), 1e-4


def inverse_distance(height, source):
    return 1 / np.sqrt(rho**2 + (height - source)**2)


def slope(source):
    return (inverse_distance(step, source)
            - inverse_distance(-step, source)) / (2 * step)


lhs = np.vstack([
    np.column_stack([inverse_distance(0, 1) / eps_perp, -inverse_distance(0, -1)]),
    np.column_stack([slope(1), -slope(-1)])])
rhs = -np.concatenate([inverse_distance(0, -1) / eps_perp, slope(-1)])
amplitudes = np.linalg.lstsq(lhs, rhs, rcond=None)[0]
assert np.max(abs(lhs @ amplitudes - rhs)) < 1e-6
assert abs(amplitudes[0] - image) < 1e-6


def image_loss(depth):
    """Fraction of field lost, charge on the axis below a defect at depth."""
    return image * (r / (2 * depth + r))**2


# Other neglected effects, from rough or assumed scales
spread_change = (0.1 * nm)**2
gradient_shift = e * field * spread_change / (r * h)
polarizability_volume, built_in = 10e-30, 1 * MV_per_m
delta_alpha = 4 * pi * eps0 * polarizability_volume
quadratic = delta_alpha * ((built_in + field)**2 - built_in**2) / (2 * h)
# Piezoelectric strain for a uniform field along c. Around a point charge, the
# strain along c on the axis is set by shear constants: roughly 2e-8 here
piezo, stiffness, deformation = 0.2, 550e9, 1.0
strain = piezo * field / stiffness
strain_shift = strain * deformation * e / h
partner_gap = 10 * nm
pair_fraction = 1 - axial_field(r + partner_gap) / field
sphere = 4 * pi * r**3 / 3
lorentz = (eps_perp + 2) / 3


def show(label, value, unit=""):
    print(f"{label}: {value:.4g} {unit}".rstrip())


show("Given Stark coefficient", k * MV_per_m / 1e9, "GHz per MV/m")
show("Given distance", r / nm, "nm")
show("Rough permittivity perpendicular to c", eps_perp)
show("Rough permittivity parallel to c", eps_par)
show("Field in vacuum at this distance", field * eps_perp / MV_per_m, "MV/m")
show("Field in SiC, charge on c axis", field / MV_per_m, "MV/m")
show("Effective dipole change hk", dipole, "C m")
show("Effective dipole change hk", dipole / debye, "D")
show("Equivalent electron displacement", dipole / e * 1e12, "pm")
show("MAIN RESULT: jump, charge on defect axis", jump / MHz, "MHz")
show("Same jump as energy", h * jump / e * 1e9, "neV")
show("Mean magnitude, random direction, axial response", mean_jump / MHz, "MHz")
show("Rms jump, random direction, axial response", rms_jump / MHz, "MHz")
show("On-axis jump at 30 nm", k * axial_field(30 * nm) / MHz, "MHz")
show("On-axis jump at 300 nm", k * axial_field(300 * nm) / MHz, "MHz")
show("Rough optical lifetime", lifetime * 1e9, "ns")
show("Lifetime-limited full width", linewidth / MHz, "MHz")
show("On-axis jump / this width", jump / linewidth)
show("Distance where jump equals width", reach / nm, "nm")
show("Well test: error of dipole formula", 100 * error_dipole, "%")
show("Well test: error with gradient term", 100 * error_both, "%")
print("Neglected effects:")
show("Jump if parallel permittivity were used (wrong)",
     jump * eps_perp / eps_par / MHz, "MHz")
show("Assumed change of mean square extent", spread_change / nm**2, "nm^2")
show("Field-gradient shift", gradient_shift / MHz, "MHz")
show("Assumed polarizability-volume change", polarizability_volume * 1e30, "A^3")
show("Assumed built-in field", built_in / MV_per_m, "MV/m")
show("Quadratic Stark change", quadratic / 1e3, "kHz")
show("Assumed strain splitting of branches", splitting / 1e9, "GHz")
show("Sideways charge, field orthogonal to strain", branch_shift / 1e3, "kHz")
show("Relative image charge at vacuum surface", image)
show("Field lost to image, defect 1000 nm deep", 100 * image_loss(1000 * nm), "%")
show("Field lost to image, defect 100 nm deep", 100 * image_loss(100 * nm), "%")
show("Rough piezoelectric constant", piezo, "C/m^2")
show("Rough elastic stiffness", stiffness / 1e9, "GPa")
show("Assumed line shift per unit strain", deformation, "eV")
show("Piezoelectric strain if field were uniform", strain)
show("Line shift from uniform-field strain", strain_shift / MHz, "MHz")
show("Opposite charge left behind, farther by", partner_gap / nm, "nm")
show("Fraction of jump that then remains", pair_fraction)
show("Carriers within 100 nm at 1e12 cm^-3", sphere * 1e18)
show("Trapped charges within 100 nm at 1e15 cm^-3", sphere * 1e21)
show("Lorentz factor if k were per local field", lorentz)
show("Jump with that factor", jump * lorentz / MHz, "MHz")
print("no test failed")
```

It prints:

```
Given Stark coefficient: 1 GHz per MV/m
Given distance: 100 nm
Rough permittivity perpendicular to c: 9.7
Rough permittivity parallel to c: 10
Field in vacuum at this distance: 0.144 MV/m
Field in SiC, charge on c axis: 0.01484 MV/m
Effective dipole change hk: 6.626e-31 C m
Effective dipole change hk: 0.1986 D
Equivalent electron displacement: 4.136 pm
MAIN RESULT: jump, charge on defect axis: 14.84 MHz
Same jump as energy: 61.39 neV
Mean magnitude, random direction, axial response: 7.422 MHz
Rms jump, random direction, axial response: 8.571 MHz
On-axis jump at 30 nm: 164.9 MHz
On-axis jump at 300 nm: 1.649 MHz
Rough optical lifetime: 15 ns
Lifetime-limited full width: 10.61 MHz
On-axis jump / this width: 1.399
Distance where jump equals width: 118.3 nm
Well test: error of dipole formula: 0.4794 %
Well test: error with gradient term: 0.0001624 %
Neglected effects:
Jump if parallel permittivity were used (wrong): 14.4 MHz
Assumed change of mean square extent: 0.01 nm^2
Field-gradient shift: 0.359 MHz
Assumed polarizability-volume change: 10 A^3
Assumed built-in field: 1 MV/m
Quadratic Stark change: 25.11 kHz
Assumed strain splitting of branches: 5 GHz
Sideways charge, field orthogonal to strain: 42.75 kHz
Relative image charge at vacuum surface: 0.8131
Field lost to image, defect 1000 nm deep: 0.1844 %
Field lost to image, defect 100 nm deep: 9.034 %
Rough piezoelectric constant: 0.2 C/m^2
Rough elastic stiffness: 550 GPa
Assumed line shift per unit strain: 1 eV
Piezoelectric strain if field were uniform: 5.398e-09
Line shift from uniform-field strain: 1.305 MHz
Opposite charge left behind, farther by: 10 nm
Fraction of jump that then remains: 0.1736
Carriers within 100 nm at 1e12 cm^-3: 0.004189
Trapped charges within 100 nm at 1e15 cm^-3: 4.189
Lorentz factor if k were per local field: 3.9
Jump with that factor: 57.9 MHz
no test failed
```
